# Why spin-dependent recombination changes near zero field without microwaves

**Q:** I measure recombination current at a Si/SiO2 interface while sweeping a magnetic field through zero. The microwave source is off, yet the current changes near zero. What can flip the spins?

**A:** Static magnetic fields from nuclei can do it, provided the applied field does not separate the spin levels too far. Consider one electron on a silicon dangling bond and a second electron weakly bound beside it. If the pair is a singlet, the defect can capture the second electron, and a hole then completes the recombination. I take this capture to occur at rate \(k_S\) from the singlet only, and let the pair separate at rate \(k_D\) from every spin state. Pairs form unpolarised, one quarter in each spin state.

Electron \(i\) feels the applied field \(\mathbf B=B\hat z\) and a hyperfine field \(\mathbf b_i\), treated first as a frozen classical vector. Each component of \(\mathbf b_i\) is Gaussian with zero mean and rms value \(\sigma_i\). With energies divided by \(\hbar\), spins in units of \(\hbar\), and \(\gamma>0\),

\[
H=\boldsymbol\omega_1\cdot\mathbf S_1+\boldsymbol\omega_2\cdot\mathbf S_2,\qquad \boldsymbol\omega_i=\gamma(\mathbf B+\mathbf b_i).
\]

Exchange, dipolar coupling, spin relaxation and g differences are left out for now.

**Q:** Which part of this Hamiltonian turns a triplet into a singlet?

**A:** Define \(\boldsymbol\Omega=(\boldsymbol\omega_1+\boldsymbol\omega_2)/2\) and \(\boldsymbol\Delta=\boldsymbol\omega_1-\boldsymbol\omega_2\). Multiplying out confirms that

\[
H=\boldsymbol\Omega\cdot(\mathbf S_1+\mathbf S_2)+\tfrac12\boldsymbol\Delta\cdot(\mathbf S_1-\mathbf S_2).
\]

The total spin gives zero on \(|S\rangle=(|{\uparrow\downarrow}\rangle-|{\downarrow\uparrow}\rangle)/\sqrt2\), so only the difference field acts on it. With \(T_+=|{\uparrow\uparrow}\rangle\), \(T_-=|{\downarrow\downarrow}\rangle\) and \(T_0=(|{\uparrow\downarrow}\rangle+|{\downarrow\uparrow}\rangle)/\sqrt2\), the spin-flip rules \(S_x|{\uparrow}\rangle=\frac12|{\downarrow}\rangle\), \(S_x|{\downarrow}\rangle=\frac12|{\uparrow}\rangle\), \(S_y|{\uparrow}\rangle=\frac i2|{\downarrow}\rangle\), \(S_y|{\downarrow}\rangle=-\frac i2|{\uparrow}\rangle\) give

\[
\begin{aligned}
(S_{1z}-S_{2z})|S\rangle&=|T_0\rangle,\\
(S_{1x}-S_{2x})|S\rangle&=(|T_-\rangle-|T_+\rangle)/\sqrt2,\\
(S_{1y}-S_{2y})|S\rangle&=i(|T_+\rangle+|T_-\rangle)/\sqrt2.
\end{aligned}
\]

Multiplying by \(\Delta_a/2\) and collecting terms,

\[
|\langle T_0|H|S\rangle|^2=\frac{\Delta_z^2}{4},\qquad
|\langle T_\pm|H|S\rangle|^2=\frac{\Delta_x^2+\Delta_y^2}{8}.
\]

Near zero field all four levels lie within the hyperfine energy of one another, so all these couplings are effective. At high field \(T_\pm\) sit near \(\pm\gamma B\), while \(S\) and \(T_0\) stay close together. To first order, the singlet share of each of \(T_\pm\) is the squared coupling over the squared separation, \((\Delta_x^2+\Delta_y^2)/(8\gamma^2B^2)\). Each component of \(\boldsymbol\Delta/\gamma\) has variance \(\sigma_1^2+\sigma_2^2\), so the mean share is

\[
\langle p_\pm\rangle\simeq\frac{\sigma_1^2+\sigma_2^2}{4B^2}.
\]

A microwave field at high field supplies the missing Zeeman energy. Near zero field there is almost none to supply.

**Q:** At zero field I may choose any axis. If I put \(z\) along \(\boldsymbol\Delta\), only \(T_0\) couples to \(S\). Where are the other two triplets?

**A:** In a single frozen pair, \(S\) does couple directly to just one triplet, the one with zero spin projection along \(\boldsymbol\Delta\). The other two enter through \(\boldsymbol\Omega\), whose part perpendicular to \(\boldsymbol\Delta\) turns that triplet into them. This requires

\[
\boldsymbol\Omega\times\boldsymbol\Delta=\tfrac12(\boldsymbol\omega_1+\boldsymbol\omega_2)\times(\boldsymbol\omega_1-\boldsymbol\omega_2)=-\boldsymbol\omega_1\times\boldsymbol\omega_2\neq0 .
\]

If the two total fields differ in strength, the singlet therefore mixes with all three triplets unless the fields are collinear. At exactly equal strengths \(\boldsymbol\Omega\cdot\boldsymbol\Delta=0\), and one triplet combination stays unmixed, but random fields almost never meet this case. Independent random hyperfine fields are in general not collinear at zero field. A strong applied field suppresses the angle by aligning both total fields with \(\mathbf B\).

**Q:** Can that angle be turned into a recombination yield?

**A:** Yes. The eigenstates of \(H\) are products: spin 1 points along or against \(\boldsymbol\omega_1\), and spin 2 along or against \(\boldsymbol\omega_2\). Let \(c\) be the cosine of the angle between these fields. The singlet projector is \(P_S=\frac14-\mathbf S_1\cdot\mathbf S_2\), because \(\mathbf S_1\cdot\mathbf S_2\) is \(-\frac34\) in the singlet and \(\frac14\) in a triplet. In a product state with signs \(s_1,s_2=\pm1\), its mean value is

\[
p=\tfrac14(1-s_1s_2c).
\]

Two levels have singlet share \((1-c)/4\) and two have \((1+c)/4\).

Assume that both rates are small compared with the spacings of the levels. Coherences between eigenstates then average out. For unit formation rate, the steady population \(N_n\) of level \(n\) obeys \(0=\frac14-(k_Sp_n+k_D)N_n\). The recombined fraction is \(Y=\sum_n k_Sp_nN_n\). With \(r=k_S/k_D\) and \(q=r/4\),

\[
\begin{aligned}
Y(c)&=\frac14\sum_n\left[1-\frac1{1+rp_n}\right]\\
&=1-\frac12\left[\frac1{1+q-qc}+\frac1{1+q+qc}\right]\\
&=1-\frac{1+q}{(1+q)^2-q^2c^2}.
\end{aligned}
\]

A larger \(c^2\) reduces the denominator and hence reduces \(Y\). The singlet shares always add to one, but a level rich in singlet gives diminishing returns: most of its pairs may already recombine. Sharing the singlet character more evenly therefore raises the total.

**Q:** What are the two field limits?

**A:** At \(B=0\) the directions of the two fields are independent and isotropic, so \(c\) is uniform between \(-1\) and \(1\), whatever the nonzero values of \(\sigma_1\) and \(\sigma_2\). The two fractions in \(Y(c)\) have equal averages, since \(c\to-c\) exchanges them. Thus

\[
Y(0)=1-\frac12\int_{-1}^{1}\frac{dc}{1+q+qc}
=1-\frac{\ln(1+2q)}{2q}
=1-\frac2r\ln\left(1+\frac r2\right).
\]

At high field \(c\to1\), and

\[
Y(\infty)=1-\frac{1+q}{1+2q}=\frac q{1+2q}=\frac r{2(r+2)}.
\]

Since \(Y(c)>Y(1)\) whenever \(c^2<1\), the yield is larger at zero field.

For small \(r\), the logarithm gives \(Y(0)\simeq r/4-r^2/12\), while \(Y(\infty)\simeq r/4-r^2/8\). Their difference is \(r^2/24\), a relative change of \(r/6\). The change disappears if pairs separate long before they can recombine. For very large \(r\), \(Y(0)\to1\) but \(Y(\infty)\to\frac12\): at high field the half of the pairs formed in \(T_\pm\) cannot recombine.

**Q:** Please put in numbers, including the width of the feature.

**A:** I assume \(\sigma_1=0.5\) mT, \(\sigma_2=0.2\) mT, \(k_S=2\times10^5\ \mathrm{s^{-1}}\) and \(k_D=10^6\ \mathrm{s^{-1}}\). Then \(r=0.2\), and

\[
Y(0)=1-10\ln1.1=0.0469,\qquad Y(\infty)=\frac{0.2}{4.4}=0.0455.
\]

The relative increase is 3.2%. The hyperfine frequencies \(\gamma\sigma_1=8.8\times10^7\) and \(\gamma\sigma_2=3.5\times10^7\) rad/s are well above both rates. Averaging \(Y(c)\) over the random fields gives a half width at half height of 1.11 mT, or 11.1 G.

In the wing, the angle between the total fields is approximately their transverse difference divided by \(B\). Hence \(\langle1-c^2\rangle\simeq2(\sigma_1^2+\sigma_2^2)/B^2\). Differentiating \(Y\) with respect to \(c^2\) at \(c^2=1\) gives \(-q^2(1+q)/(1+2q)^2\), so

\[
Y(B)-Y(\infty)\simeq\frac{2q^2(1+q)}{(1+2q)^2}\,\frac{\sigma_1^2+\sigma_2^2}{B^2}.
\]

At 10 mT, with \(q=0.05\), this is \(1.26\times10^{-5}\); direct averaging of \(Y(c)\) gives \(1.25\times10^{-5}\). The mean singlet share of each outer level is then \(0.29/(4\times100)=7.3\times10^{-4}\), against about one quarter at zero field.

**Q:** Some pairs must have nearly equal fields along \(z\). Do they mix quickly enough at high field?

**A:** Not all of them. Keep only \(S\) and \(T_0\), coupled by \(V=\Delta_z/2\), with populations \(a\) and \(b\). Their coherence decays at \(\Gamma=k_D+k_S/2\), and in the steady state \(\rho_{ST_0}=iV(a-b)/\Gamma\). Inserting this in the population equations gives an exchange rate \(W=2V^2/\Gamma\):

\[
\begin{aligned}
(k_S+k_D+W)a-Wb&=\tfrac14,\\
(k_D+W)b-Wa&=\tfrac14 .
\end{aligned}
\]

Multiply the first equation by \(k_D+W\), the second by \(W\), and add. This eliminates \(b\), and \(Y=k_Sa\) becomes

\[
Y=\frac{k_S(k_D+2W)}{4[k_D(k_S+k_D)+W(k_S+2k_D)]}.
\]

Fast mixing recovers \(Y(\infty)\). For \(W=0\) the yield is \(k_S/[4(k_S+k_D)]=0.0417\). Slowly mixing pairs thus lower the high-field average. The full density-matrix equation gives 0.0469 at zero field and 0.0454 at 20 mT, a response of 3.3%.

**Q:** What if only the dangling bond has a hyperfine field?

**A:** Then \(\boldsymbol\omega_2=0\) at \(B=0\), and \(\boldsymbol\Omega\) is parallel to \(\boldsymbol\Delta\). The singlet mixes with one triplet, just as at high field. A small applied field restores a random angle if \(\gamma B\) exceeds the rates while \(B\ll\sigma_1\). This produces a narrow dip at zero inside the broader maximum.

To display it I change the rates to \(k_S=2\times10^4\) and \(k_D=10^4\ \mathrm{s^{-1}}\), keeping \(\sigma_1=0.5\) mT. The full yields are 0.250 at zero, 0.307 at 0.01 mT and 0.250 at 50 mT. For frozen fields and long-lived pairs, a maximum at zero field therefore requires hyperfine fields on both electrons, each with \(\gamma\sigma_i\) far above the rates: with the rates of the main example, a dip of about 1% remains at \(\gamma\sigma_2\approx k_D\) and one of 0.16% at \(\gamma\sigma_2=3.5k_D\).

**Q:** How far should I trust the 3% for a real interface?

**A:** It is an estimate for this model, not a prediction of your current. The hyperfine fields are rough values for a Si/SiO2 defect pair, and the rates are assumed. Current that does not pass through such pairs dilutes the response. The frozen-field assumption is doubtful for a localised defect. Let \(N\) equal spin-½ nuclei on electron 1 each have a coupling \(A\), in field units. Each nuclear spin component has variance \(\frac14\), so \(\sigma_1^2=NA^2/4\). A nucleus precesses in the electron's field at roughly \(\gamma A/2=\gamma\sigma_1/\sqrt N\). Precession much slower than \(k_D\) would justify freezing the fields, but it needs \(N\gg88^2\approx8000\), far more than a few neighbouring nuclei. This condition is sufficient, not necessary, so for fewer nuclei the yield must be calculated directly. Replacing the classical fields by five quantum nuclei, three on electron 1 and two on electron 2, with the same field variances, gives 1.8% for one chosen set of unequal couplings. The yield at zero field still exceeds that at 20 mT, but zero is no longer the maximum: the same nuclei give 3.5% at 0.1 mT. Quantum nuclei can thus put a narrow dip at zero even when both electrons have hyperfine couplings.

Relaxation also matters, because it mixes the spins at every field. With all other settings fixed, and the same relaxation time for both spins, the response is about 2.7% for 10 μs, 1.1% for 1 μs and 0.2% for 0.1 μs.

**Q:** And the interactions between the two electrons?

**A:** For randomly oriented pair axes, dipolar coupling at 4 nm changes the response from 3.3% to 3.4%, but at 1 nm it cuts the response to about 1% and moves the maximum away from zero (2.0% at 1 mT). The orientation matters: at 1 nm an axis fixed along \(\mathbf B\) gives 3.6% and one perpendicular to it 2.5%, so close pairs need this term and their geometry. An exchange term \(J\,\mathbf S_1\cdot\mathbf S_2\), which splits singlet from triplet by \(J\), taken alone with \(J/h=1\) MHz, raises the original 3.3% to 3.7%. Strong exchange has the opposite result: at \(J/h=1000\) MHz the response between 0 and 20 mT is below 0.01% in size. The singlet is then separated from the triplets by much more than the hyperfine energy, even at zero field. The mixing moves to the field where the singlet crosses an outer triplet, \(\hbar\gamma B=J\): for 1000 MHz this is 35.7 mT, where the yield is about 7% above its zero-field value.

A g difference of 0.005 hardly alters the result. A dangling bond centred on a \(^{29}\)Si nucleus, with a rough isotropic coupling of 10 mT, gives 3.5% in the slow-rate treatment; only a few percent of defects have such a centre. Thermal spin polarisation at 300 K and 20 mT is \(4.5\times10^{-5}\), so the effect does not rest on polarised electrons. The program prints the yield at eight fields from 0 to 20 mT.

## Table of computed values

```
sigma1, sigma2 = 0.50, 0.20 mT
ks, kd = 2.0e+05, 1.0e+06 1/s; ks/kd = 0.20
gamma*sigma1, gamma*sigma2 = 8.80e+07, 3.52e+07 rad/s
slow-rate Y at zero field = 0.04690
slow-rate Y at high field = 0.04545
Y without any singlet mixing = 0.04167
Y with equal singlet shares 1/4 = 0.04762
B (mT) | Y full | Y slow-rate | mean c^2
  0.0 | 0.04689 | 0.04690 | 0.3334
  0.1 | 0.04688 | 0.04690 | 0.3336
  0.2 | 0.04687 | 0.04689 | 0.3370
  0.5 | 0.04671 | 0.04674 | 0.4049
  1.0 | 0.04623 | 0.04627 | 0.6225
  2.0 | 0.04569 | 0.04574 | 0.8671
  5.0 | 0.04545 | 0.04550 | 0.9771
 20.0 | 0.04540 | 0.04546 | 0.9986
mean singlet survival at 0 mT = 0.3333
mean singlet survival at 20 mT = 0.4996
singlet share, outer/inner levels, 0 mT = 0.2505/0.2495
same at 10 mT = 0.000725/0.499275
outer share by wing formula = 0.000725
Y excess at 10 mT: sampled 1.254e-05, formula 1.258e-05
half width at half height = 1.114 mT = 11.14 G
Responses: Y(0)/Y(20 mT) - 1, in percent
slow-rate formula (high-field limit) = 3.18 %
full equation, example rates = 3.28 %
collinear hyperfine fields = 0.00 %
exchange J/h = 1 MHz = 3.72 %
exchange J/h = 1000 MHz = -0.007 %
dipolar, 4 nm, 0.81 MHz = 3.37 %
g difference 0.005 = 3.27 %
spin relaxation time 10.0 us = 2.75 %
spin relaxation time 1.0 us = 1.15 %
spin relaxation time 0.1 us = 0.19 %
central nucleus, A = 10 mT = 3.47 %
five quantum nuclei = 1.80 %
thermal polarisation, 20 mT, 300 K = 4.5e-05
One-sided hyperfine field, ks/kd = 2, kd = 1e4 1/s:
Y at 0, 0.01, 50 mT = 0.2500, 0.3068, 0.2500
formulas for ks/kd = 2: zero 0.3069, high 0.2500
```
